\section*{From raw bit errors to UBER: a three-bit model}

A flash controller reads codewords of $n$ bits, of which $k$ are data bits. Three premises define the calculation. Each bit is wrong with the same probability $p$, the raw bit error rate, with $0<p<1$. The errors are independent. The decoder restores each word with at most $t$ errors, and each word with more counts as one failure, whether it is flagged or decoded wrongly. The uncorrectable bit error rate $U$ (UBER) is the expected number of failures per data bit read:
\begin{equation}
U=\frac{P}{k},\qquad P=\sum_{j=t+1}^{n}T_j,\qquad T_j=\binom{n}{j}p^j(1-p)^{n-j}.
\end{equation}

\subsection*{The smallest model}

Store one data bit in three cells, one copy in each, and decode by majority vote. Then $n=3$, $k=1$ and $t=1$. Of the eight error patterns, three have two errors and one has three. These four defeat the vote, so
\begin{equation}
U=3p^2(1-p)+p^3=3p^2-2p^3 .
\end{equation}
The slope on a log-log plot is
\begin{equation}
s=\frac{d\ln U}{d\ln p}=\frac{6(1-p)}{3-2p},
\end{equation}
which tends to $2=t+1$ as $p\to0$. Two errors are needed for a failure, hence the square.

\subsection*{The slope for any code}

Differentiating the sum for $P$ makes neighbouring terms cancel in pairs. What remains is
\begin{equation}
\frac{dP}{dp}=(t+1)\binom{n}{t+1}p^{t}(1-p)^{n-t-1},
\end{equation}
and multiplication by $p/P$ gives
\begin{equation}
s=(t+1)\,\frac{T_{t+1}}{P}.
\end{equation}
The slope is therefore $t+1$ times the fraction of failures that have exactly $t+1$ errors. In the three-bit model this fraction is $3(1-p)/(3-2p)$, which reproduces the slope found above.

To bound the fraction, compare successive terms. The ratio
\begin{equation}
\frac{T_{j+1}}{T_j}=\frac{n-j}{j+1}\,\frac{p}{1-p}
\end{equation}
falls as $j$ grows. For $j\ge t+1$ it is at most
\begin{equation}
r=\frac{(n-t-1)\,p}{(t+2)(1-p)} .
\end{equation}
If $r<1$, a geometric series bounds the sum, and
\begin{equation}
(t+1)(1-r)\le s\le t+1 .
\end{equation}
The slope is near $t+1$ when $r\ll1$, which follows from $np\ll t$.

\subsection*{The Poisson estimate and its three corrections}

A compact estimate keeps one Poisson term:
\begin{equation}
U_{\mathrm P}=\frac{(np)^{t+1}e^{-np}}{k\,(t+1)!}.
\end{equation}
Writing out the binomial coefficient in $T_{t+1}$ gives $U=U_{\mathrm P}\,A\,B\,C$ with
\begin{equation}
A=\prod_{i=1}^{t}\left(1-\frac{i}{n}\right),\quad
B=(1-p)^{n-t-1}e^{np},\quad
C=\frac{P}{T_{t+1}} .
\end{equation}
Factor $A$ accounts for the fact that a bit cannot fail twice in one word. It does not depend on $p$, and it satisfies $1-t(t+1)/(2n)\le A\le1$. Factor $B$ compares the chance that the other bits are correct with $e^{-np}$. Factor $C$ adds the words with more than $t+1$ errors.

All three factors are near 1 if $np\ll t$ and $t^2\ll n$. The first condition alone is not enough. In the three-bit model $A=2/3$, so as $p\to0$ the estimate tends to $9p^2/2$, while the true leading term is $3p^2$. The power is right and the prefactor is too large by a factor $3/2$.

\subsection*{A BCH code at TLC end of life}

Now take a binary BCH code with $t=72$ on 1~kB, that is $k=8192$ data bits. Over the field $\mathrm{GF}(2^{14})$ such a code needs at most $14\,t$ parity bits. A parity field of this full size is assumed, all of it part of the codeword, so $n=9200$. The end-of-life raw bit error rate is assumed to be $p=0.003$, and the three-bit model is evaluated at the same $p$. For the BCH code the first $40$ terms of $P$ are summed. By the ratio bound, the rest is less than $9.6 \times 10^{-18}$ of the first term.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Three-bit model & BCH code \\
\hline
$np$ & $0.00900$ & $27.6$ \\
$U$ & $2.69 \times 10^{-5}$ & $6.14 \times 10^{-17}$ \\
$U_{\mathrm P}$ & $4.01 \times 10^{-5}$ & $4.33 \times 10^{-17}$ \\
$A$ & $0.667$ & $0.751$ \\
$B$ & $1.01$ & $1.19$ \\
$C$ & $1.00$ & $1.58$ \\
$s$ & $2.00$ & $46.1$ \\
$t+1$ & $2$ & $73$ \\
\hline
\end{tabular}
\end{center}

In the BCH column, $A$ lowers the result while $B$ and $C$ raise it, so the errors of the estimate partly cancel. The ratio $U/U_{\mathrm P}$ is $1.42$.

The slope needs more care. Here $np/t=0.383$, and words with more than $t+1$ errors make up a fraction $0.368$ of the failures. The slope is reduced from $t+1$ by that same fraction. If $p$ rises by a factor $1.1$, the full sum raises $U$ by a factor $71.5$, whereas the power law $p^{t+1}$ would give $1050$. To extrapolate UBER over a change in $p$, evaluate the sum at both ends; the exponent $t+1$ alone overstates the change.